# Thomas-Fermi Accumulation Layer in SrTiO3 with Cubic Dielectric Response: verification in Python

```python
"""
Thomas-Fermi accumulation layer at zero temperature, in a dielectric with
E(D) = a D + b D^3.
Result under test: for a = 0 the electron density is
    n(z) = K (z + d)^(-12/7),
    K = (8/7)^(12/7) (5/8)^(9/7) C^(-2/7) b^(-3/7),  d = (7 K / (5 N))^(7/5);
with a > 0 this is an intermediate law that goes over to (z + d_far)^(-6).
Symbols: z depth (nm), D displacement (e/nm^2), E field (V/nm), N electrons
per area (1/nm^2), eps local Fermi energy (eV), n = C eps^(3/2) density (1/nm^3).
The independent road is direct integration of dD/dz = -n, deps/dz = -E(D),
inward from the field-free back face of a very thick film.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma

# ---------- model parameters ----------
kappa = 20000.0        # linear relative permittivity
b_SI = 7.0e9           # cubic coefficient, V m^5 / C^3
mass_ratio = 2.0       # density-of-states mass / electron mass
N = 3.0                # electrons per nm^2
temperature = 4.0      # K, for the degeneracy check

# ---------- conversion to eV, nm, e ----------
D_unit = sc.e / 1e-18                          # C/m^2 in one e/nm^2
a = D_unit * 1e-9 / (sc.epsilon_0 * kappa)     # V nm / e
b = b_SI * D_unit**3 * 1e-9                    # V nm^5 / e^3
eps_vac = sc.epsilon_0 * 1e9 / D_unit          # e / (V nm)
h2m = sc.hbar**2 / (2 * mass_ratio * sc.m_e) / sc.e * 1e18   # eV nm^2
C = h2m**-1.5 / (3 * np.pi**2)                 # eV^(-3/2) nm^(-3)

# ---------- density of states constant from a count of plane waves ----------
box, radius = 20.0, 30.5
i = np.arange(-31, 32)
i2 = i[:, None, None]**2 + i[None, :, None]**2 + i[None, None, :]**2
counted = 2 * np.count_nonzero(i2 < radius**2) / box**3
eps_box = h2m * (2 * np.pi * radius / box)**2
assert abs(counted / (C * eps_box**1.5) - 1) < 5e-3   # finite-box surface error


# ---------- direct integration of the two first-order equations ----------
def film(a_, b_, N_, eps_back, vac=0.0):
    """Return profile(z) -> (P, eps) and the first moment, integral of D dz.
    With vac = 0 the polarization P equals D."""
    def field(P):
        return a_ * P + b_ * P**3

    def rhs(s, state):
        P, eps, _ = state
        dP = C * eps**1.5 / (1 + vac * (a_ + 3 * b_ * P**2))
        return [dP, field(P), P + vac * field(P)]

    def face(s, state):
        return state[0] + vac * field(state[0]) - N_
    face.terminal = True
    run = solve_ivp(rhs, (0, 1e12), [0.0, eps_back, 0.0], method="DOP853",
                    rtol=1e-11, atol=1e-22, events=face, dense_output=True)
    assert run.status == 1
    s_face = run.t_events[0][0]
    return (lambda z: run.sol(s_face - z)[:2]), run.y_events[0][0][2]


# ---------- closed forms ----------
K = (8/7)**(12/7) * (5/8)**(9/7) * C**(-2/7) * b**(-3/7)


def d_cubic(N_):
    return (7 * K / (5 * N_))**(7/5)


def n_cubic(z, N_):
    return K * (z + d_cubic(N_))**(-12/7)


def d_linear(N_):
    return (1600 / (a**3 * C**2 * N_))**0.2


def n_linear(z, offset):
    return 8000 / (a**3 * C**2 * (z + offset)**6)


for N_test in (1.5, N):
    prof, _ = film(0.0, b, N_test, 1e-6)
    for z in (0.0, 1.0, 10.0, 60.0):
        D, eps = prof(z)
        assert abs(C * eps**1.5 / n_cubic(z, N_test) - 1) < 1e-6
        assert abs(D / (1.4 * n_cubic(z, N_test)
                        * (z + d_cubic(N_test))) - 1) < 1e-6
prof, _ = film(a, 0.0, N, 1e-9)
for z in (0.0, 10.0, 500.0):
    n_num = C * prof(z)[1]**1.5
    assert abs(n_num / n_linear(z, d_linear(N)) - 1) < 1e-6

# the mean depth of the purely cubic layer diverges as thickness^(2/7);
# thickness scales as eps_back^(-7/8), so increments grow by 100^(1/4)
m1, m2, m3 = [film(0.0, b, N, e_back)[1] for e_back in (1e-4, 1e-6, 1e-8)]
assert abs((m3 - m2) / (m2 - m1) / 100**0.25 - 1) < 1e-3

# ---------- both dielectric terms: solution by quadrature ----------
D_star = np.sqrt(a / b)
n_star = C**0.4 * (1.25 * a * D_star**2)**0.6
L = D_star / n_star


def n_of_D(D):
    y = D / D_star
    return n_star * (y**2 + y**4 / 2)**0.6


def depth(D):
    return quad(lambda u: np.exp(u) / n_of_D(np.exp(u)), np.log(D), np.log(N),
                epsabs=1e-12, epsrel=1e-10, limit=300)[0]


def D_at(z):
    if z == 0:
        return N
    return np.exp(brentq(lambda u: depth(np.exp(u)) - z,
                         np.log(1e-12), np.log(N), xtol=1e-12))


def n_full(z):
    return n_of_D(D_at(z))


def eps_full(z):
    return (n_full(z) / C)**(2/3)


def local_exponent(z):
    D = D_at(z)
    return 1.5 * (a * D + b * D**3) * (z + d_cubic(N)) / eps_full(z)


def semiclassical(z):
    """|d(1/k_F)/dz|, which must be small."""
    D, eps = D_at(z), eps_full(z)
    return 0.5 * np.sqrt(h2m / eps) * (a * D + b * D**3) / eps


y0 = N / D_star
I_face = quad(lambda t: (t**2 + t**4 / 2)**-0.6, y0, np.inf, epsrel=1e-10)[0]
k_match = 2**-1.1 * gamma(-0.1) * gamma(0.7) / gamma(0.6)
d_far = L * (I_face - k_match)
mean_depth = quad(lambda u: np.exp(2 * u) / n_of_D(np.exp(u)),
                  np.log(1e-20), np.log(N), epsrel=1e-10, limit=300)[0] / N

prof, moment = film(a, b, N, 1e-9)
for z in (0.0, 1.0, 10.0, 100.0, 1000.0):
    D, eps = prof(z)
    pressure = 0.4 * C * eps**2.5
    assert abs((a * D**2 / 2 + b * D**4 / 4) / pressure - 1) < 1e-6
    assert abs(C * eps**1.5 / n_full(z) - 1) < 1e-6
assert abs(C * prof(1000.0)[1]**1.5 / n_linear(1000.0, d_far) - 1) < 1e-5
assert abs(moment / N / mean_depth - 1) < 1e-5
for z in (3.0, 30.0, 300.0):
    h = 1e-3 * z
    slope = -1.5 * np.log(prof(z + h)[1] / prof(z - h)[1]) \
        / np.log((z + h + d_cubic(N)) / (z - h + d_cubic(N)))
    assert abs(slope / local_exponent(z) - 1) < 1e-4
    q_num = abs(np.sqrt(h2m / prof(z + h)[1])
                - np.sqrt(h2m / prof(z - h)[1])) / (2 * h)
    assert abs(q_num / semiclassical(z) - 1) < 1e-4
assert semiclassical(0.0) > semiclassical(10.0)
assert semiclassical(1000.0) > semiclassical(100.0)

# far below the crossover density the whole layer is the linear one
N_low = 0.1 * D_star
prof_low, _ = film(a, b, N_low, 1e-9)
ratio_low = C * prof_low(0.0)[1]**1.5 / n_linear(0.0, d_linear(N_low))
assert abs(ratio_low - 1) < 0.01

# effect of keeping D = P + eps0 E instead of D = P
prof_vac, _ = film(a, b, N, 1e-9, vac=eps_vac)
vac_change = (prof_vac(0.0)[1] / prof(0.0)[1])**1.5 - 1
assert abs(vac_change) < 0.03

# ---------- derived depths ----------
median = depth(N / 2)
peak = minimize_scalar(lambda z: -n_full(z) / n_cubic(z, N),
                       bounds=(5, 80), method="bounded")
z_half = brentq(lambda z: n_full(z) / n_cubic(z, N) - 0.5, 80, 1000)
kT = sc.k * temperature / sc.e
W_T = 0.4 * C * kT**2.5
D_T = np.sqrt((-a + np.sqrt(a**2 + 4 * b * W_T)) / b)
z_T = depth(D_T)
assert abs(prof(z_T)[1] / kT - 1) < 1e-5

# ---------- output ----------
print(f"linear relative permittivity kappa = {kappa:.0f}")
print(f"cubic coefficient b = {b_SI:.1e} V m^5/C^3")
print(f"mass = {mass_ratio:.1f} electron masses")
print(f"areal density N = {N:.2f} nm^-2 = {N*1e14:.1e} cm^-2")
print(f"a = {a:.4e} V nm/e")
print(f"b = {b:.4e} V nm^5/e^3")
print(f"C = {C:.3f} eV^-1.5 nm^-3")
print(f"K = {K:.4f} nm^(-9/7)")
print(f"cubic offset d = {d_cubic(N):.4f} nm")
print(f"cubic offset d at N = 1.5 nm^-2: {d_cubic(1.5):.4f} nm")
print(f"cubic-law surface density = {n_cubic(0, N):.3f} nm^-3")
print(f"full surface density = {n_full(0):.3f} nm^-3"
      f" = {n_full(0)*1e21:.2e} cm^-3")
print(f"surface Fermi energy = {eps_full(0):.4f} eV")
print(f"surface field = {a*N + b*N**3:.3f} V/nm")
print(f"crossover D* = {D_star:.4f} e/nm^2 (N* = {D_star*1e14:.2e} cm^-2)")
print(f"y0 = N/D* = {y0:.2f} (dimensionless)")
print(f"crossover density n* = {n_star:.3e} nm^-3")
print(f"crossover length L = {L:.2f} nm")
print(f"I(y0) = {I_face:.5f}, matching constant k = {k_match:.4f}")
print(f"far offset d_far = {d_far:.1f} nm")
print("z (nm) | n (nm^-3) | n/cubic law | local exponent | |d(1/kF)/dz|")
for z in (0.0, 1.0, 3.0, 10.0, 30.0, 100.0, 300.0, 1000.0):
    print(f"{z:6.0f} | {n_full(z):.3e} | {n_full(z)/n_cubic(z, N):.4f} | "
          f"{local_exponent(z):.3f} | {semiclassical(z):.4f}")
print(f"largest n/cubic law = {-peak.fun:.3f} at z = {peak.x:.1f} nm")
print(f"cubic law twice too large at z = {z_half:.0f} nm")
print(f"median depth = {median:.3f} nm")
print(f"mean depth at zero temperature = {mean_depth:.2f} nm")
print(f"fraction of electrons beyond 10 nm = {D_at(10.0)/N:.4f}")
print(f"kT at {temperature:.0f} K = {kT*1e3:.4f} meV")
print(f"depth where zero-temperature eps = kT: {z_T:.0f} nm")
print(f"zero-temperature local exponent at that depth = {local_exponent(z_T):.2f}")
print(f"linear dielectric, same N: offset = {d_linear(N):.2f} nm")
print(f"linear dielectric, same N: surface density = "
      f"{n_linear(0, d_linear(N)):.4f} nm^-3")
print(f"N = 0.1 D*: surface density / linear law = {ratio_low:.4f}")
print(f"change of surface density from vacuum term = {100*vac_change:.2f} %")
print(f"cubic film, growth of mean-depth increments = "
      f"{(m3-m2)/(m2-m1):.4f} (100^(1/4) = {100**0.25:.4f})")
print("all assertions hold")
```

Output:

```
linear relative permittivity kappa = 20000
cubic coefficient b = 7.0e+09 V m^5/C^3
mass = 2.0 electron masses
areal density N = 3.00 nm^-2 = 3.0e+14 cm^-2
a = 9.0476e-04 V nm/e
b = 2.8789e-02 V nm^5/e^3
C = 12.845 eV^-1.5 nm^-3
K = 1.5154 nm^(-9/7)
cubic offset d = 0.6157 nm
cubic offset d at N = 1.5 nm^-2: 1.6247 nm
cubic-law surface density = 3.481 nm^-3
full surface density = 3.495 nm^-3 = 3.50e+21 cm^-3
surface Fermi energy = 0.4199 eV
surface field = 0.780 V/nm
crossover D* = 0.1773 e/nm^2 (N* = 1.77e+13 cm^-2)
y0 = N/D* = 16.92 (dimensionless)
crossover density n* = 5.942e-03 nm^-3
crossover length L = 29.83 nm
I(y0) = 0.02060, matching constant k = -4.3455
far offset d_far = 130.3 nm
z (nm) | n (nm^-3) | n/cubic law | local exponent | |d(1/kF)/dz|
     0 | 3.495e+00 | 1.0042 | 1.715 | 0.1978
     1 | 6.698e-01 | 1.0060 | 1.709 | 0.1302
     3 | 1.699e-01 | 1.0155 | 1.694 | 0.0912
    10 | 2.806e-02 | 1.0625 | 1.643 | 0.0549
    30 | 4.999e-03 | 1.1632 | 1.665 | 0.0343
   100 | 4.422e-04 | 0.7910 | 2.650 | 0.0373
   300 | 1.032e-05 | 0.1205 | 4.192 | 0.0690
  1000 | 3.140e-08 | 0.0029 | 5.312 | 0.1813
largest n/cubic law = 1.168 at z = 35.3 nm
cubic law twice too large at z = 147 nm
median depth = 0.999 nm
mean depth at zero temperature = 5.80 nm
fraction of electrons beyond 10 nm = 0.1219
kT at 4 K = 0.3447 meV
depth where zero-temperature eps = kT: 174 nm
zero-temperature local exponent at that depth = 3.45
linear dielectric, same N: offset = 84.72 nm
linear dielectric, same N: surface density = 0.1771 nm^-3
N = 0.1 D*: surface density / linear law = 1.0030
change of surface density from vacuum term = -1.66 %
cubic film, growth of mean-depth increments = 3.1623 (100^(1/4) = 3.1623)
all assertions hold
```
